The zinc-blende piezoelectric tensor along [111] and its zero hydrostatic response, part 1

(Sections cited here and not found follow in the second part.)

PART ONE. FROM ONE CONSTANT TO THE ROTATED TENSOR

1. What symmetry fixes before any calculation

A piezoelectric crystal can acquire a polarisation P when it is strained. To first order in the strain ε,

P_i = Σ_jk e_ijk ε_jk.

Strain has no dimension, so every coefficient e_ijk has the dimension of a polarisation, C/m². If symmetry leaves a single independent coefficient in the cubic axes, then every coefficient in any other axes must be a pure number times that one. The task is to find these numbers for an axis along [111].

Zinc blende does leave a single coefficient. Its point group contains a twofold rotation about each cubic axis and threefold rotations about the cube diagonals. The twofold rotation about x sends (x, y, z) to (x, −y, −z). It multiplies e_ijk by −1 for every index that is y or z. The crystal is unchanged by the rotation, so a component can differ from zero only if the number of such indices is even. There are three indices in all, so x must then occur an odd number of times. The rotations about y and z say the same of y and z. Three indices, with each letter occurring an odd number of times, can only be x, y and z once each.

The threefold rotation x → y → z → x makes e_xyz, e_yzx and e_zxy equal. The strain is symmetric, ε_jk = ε_kj, so e_ijk can be taken symmetric in its last two indices. Together these make all six surviving components equal:

e_ijk = e14 if i, j, k are all different, and e_ijk = 0 otherwise.

Two properties follow at once. The tensor is unchanged by any exchange of its three indices, not merely of the last two. It also has no component with two equal indices, so

Σ_j e_ijj = 0 for each i.

The total symmetry and the vanishing sum keep their form under a rotation of the axes, and most of the result rests on them. The absence of components with two equal indices is in general lost when the axes are rotated.

As a limit, suppose the crystal also had a centre of inversion, as diamond has. Inversion multiplies a tensor with three indices by (−1)³ = −1, so e14 = −e14 = 0. The two sublattices must carry different atoms for the effect to exist.

Some conventions are needed here. The coefficients are taken at fixed electric field, with the atoms inside the cell free to relax. They are the proper coefficients: they count the charge that flows through the crystal while it is being strained, and not the mere turning or stretching of a polarisation that was there before. The direction [111] points from a cation to its nearest anion. This last choice gives the sign of e14 a meaning.

2. The simplest case: one shear

Let the only strain be ε_yz = ε_zy. The sum over j and k contains both orders, so

P_x = e_xyz ε_yz + e_xzy ε_zy = 2 e14 ε_yz.

The engineering shear is γ_yz = 2 ε_yz, the full change of the right angle between the y and z directions. In terms of it, P_x = e14 γ_yz. In the Voigt notation the index pairs xx, yy, zz, yz, xz, xy are numbered 1 to 6, and the strains 4, 5 and 6 are engineering shears. The factor 2 thus belongs to the strain, and the Voigt coefficient equals the tensor component: e14 = e_xyz. The same rule is used in the rotated axes.

For a general strain the three components are

P_x = 2 e14 ε_yz,  P_y = 2 e14 ε_xz,  P_z = 2 e14 ε_xy.

The stretches ε_xx, ε_yy and ε_zz do not appear. A layer that is strained along the cubic axes without shear is therefore unpolarised at this order.

3. A stretch along one direction

Now stretch the crystal by a fraction η along a unit vector n, with no strain across it. The strain tensor is ε_jk = η n_j n_k, and the previous formulas give

P = 2 e14 η (n_y n_z, n_x n_z, n_x n_y).

Three directions show the range of behaviour.

Along [100], n = (1, 0, 0) and every product vanishes, so P = 0.

Along [110], n = (1, 1, 0)/√2 and P = e14 η (0, 0, 1). The crystal is polarised, but at right angles to the stretch.

Along [111], n = (1, 1, 1)/√3. Each product is 1/3, so

P = (2/3) e14 η (1, 1, 1).

The vector (1, 1, 1) equals √3 n. Hence

P = (2/√3) e14 η n.

The polarisation lies along the stretch. In axes whose third member z′ is [111], this strain is ε′33 = η, and therefore

e′33 = 2 e14/√3,  e′13 = e′23 = 0.

The component of P along the stretch, for any n, is

n·P = 6 e14 η n_x n_y n_z.

The squares n_x², n_y² and n_z² are positive or zero and add to 1. Their geometric mean cannot exceed their arithmetic mean, which is 1/3, so n_x² n_y² n_z² ≤ 1/27 and |n_x n_y n_z| ≤ 1/(3√3). The longitudinal coefficient therefore has a magnitude of at most 6|e14|/(3√3) = 2|e14|/√3. The [111] direction reaches this limit.

4. All entries that involve the polar axis

The stretch gave one number. To obtain the others together, contract one index of the tensor with n = (1, 1, 1)/√3 and call the result M:

M_jk = Σ_i n_i e_ijk.

If j = k, no term survives and M_jj = 0. If j ≠ k, exactly one value of i differs from both, and it contributes e14/√3. So M has zeros on its diagonal and e14/√3 everywhere else. The matrix whose nine entries are all 1 can be written 3 n_j n_k, because n_j n_k = 1/3. Subtracting the unit matrix removes its diagonal:

M_jk = (e14/√3)(3 n_j n_k − δ_jk).

This form shows the geometry directly. For any two vectors a and b,

a·M b = (e14/√3)[3 (a·n)(b·n) − a·b].

Take the new axes to be

x′ = (1, 1, −2)/√6,
y′ = (−1, 1, 0)/√2,
z′ = (1, 1, 1)/√3 = n.

They have unit length and are mutually perpendicular. The product (1, 1, −2) × (−1, 1, 0) equals (2, 2, 2), so x′ × y′ = z′ and the set is right-handed. The rotated components are obtained by contracting each index of e_ijk with a new axis. Whenever one of the three indices is 3, total symmetry allows it to be moved to the front, and the component is then an element of M.

With both vectors along n:

e′33 = n·M n = (e14/√3)(3 − 1) = 2 e14/√3,

as before. With both vectors along x′, for which x′·n = 0:

e′31 = x′·M x′ = (e14/√3)(0 − 1) = −e14/√3.

The same calculation for y′ gives e′32 = −e14/√3. Any other unit vector perpendicular to n gives the same value, so these entries do not depend on how x′ and y′ are turned about the polar axis.

The shear entry e′15 gives P along x′ for the engineering shear 2ε′13. By the rule of section 2 it equals the tensor component with indices 1, 1, 3. Moving the 3 to the front turns it into x′·M x′, so

e′15 = e′31 = −e14/√3,

and likewise e′24 = e′32 = −e14/√3. The equality of e′15 and e′31 comes from the total symmetry of the zinc-blende tensor. It is not a general property of crystals with a polar axis, in which these two coefficients may differ.

The remaining entries with at least one index 3 contain a product of two different new axes. Since x′·y′ = x′·n = y′·n = 0, the expression for a·M b gives zero for all of them: e′13, e′23, e′34, e′35, e′36, e′14 and e′25.

5. The entries that lie in the plane

Components whose three indices are all 1 or 2 do not contain n, and M says nothing about them. They follow from a stretch along a general direction in the plane,

u = x′ cos φ + y′ sin φ.

Write c = cos φ and s = sin φ. In the cubic axes

u_x = c/√6 − s/√2,
u_y = c/√6 + s/√2,
u_z = −2c/√6.

The first two multiply to c²/6 − s²/2 = (c² − 3s²)/6. Therefore

6 e14 u_x u_y u_z = 6 e14 · (c² − 3s²)/6 · (−2c/√6)
= −(2/√6) e14 (c³ − 3cs²).

Here 2/√6 = √(2/3), and c³ − 3cs² = cos 3φ. The longitudinal coefficient in the plane is thus

e_uuu = −√(2/3) e14 cos 3φ.

The same quantity, written with the rotated components and using total symmetry, is

e_uuu = e′111 c³ + 3 e′112 c²s + 3 e′122 cs² + e′222 s³.

The two expressions agree for every φ, so the coefficients of the four different products must match:

e′111 = −√(2/3) e14,
e′122 = +√(2/3) e14,
e′112 = e′222 = 0.

In Voigt notation this means

e′11 = −√(2/3) e14,
e′12 = e′26 = +√(2/3) e14,
e′16 = e′21 = e′22 = 0.

If x′ is turned by φ about the polar axis, e′11 is multiplied by cos 3φ. It returns to its value after 120°, as the threefold axis requires, and changes sign after 60°.

6. The complete result and a count of what it contains

With p = 1/√3 and q = √(2/3), the rotated matrix in units of e14 is

row 1:  −q,  q,  0,  0,  −p,  0
row 2:   0,  0,  0,  −p,  0,  q
row 3:  −p,  −p,  2p,  0,  0,  0

where the columns are the Voigt strains 1 to 6. Numerically p = 0.5774, 2p = 1.1547 and q = 0.8165.

A rotation preserves the sum of the squares of all 27 tensor components, which shows whether anything has been lost. In the cubic axes the sum is 6 e14². In the new axes, and in units of e14², the component 333 gives 4/3. The components with one index 3 and two equal indices 1, or two equal indices 2, number six and give 6 × 1/3 = 2. The component 111 gives 2/3, and the three arrangements of 1, 2, 2 give 3 × 2/3 = 2. The total is

4/3 + 2 + 2/3 + 2 = 6.

Without the in-plane entries the sum would be only 10/3. The coefficients e′33, e′31 and e′15 are therefore not the whole rotated tensor. The in-plane entries can be ignored when the strain in the plane is equal in all directions, because row 1 then gives (−q + q) = 0. They matter when the layer is stretched more along x′ than along y′.

Reversing the polar axis replaces n by −n. The entries e′33, e′31 and e′15 contain n an odd number of times, so they change sign. A layer grown with its outward normal along [−1 −1 −1] has the opposite polarisation, measured along its outward normal, for the same strain.

7. Equal strain in all directions

Let ε_jk = η δ_jk. Then

P_i = η Σ_j e_ijj = 0.

In the cubic axes this is immediate, since an isotropic strain contains no shear. In the rotated axes it reads

e′31 + e′32 + e′33 = (−1 − 1 + 2) e14/√3 = 0

for the polar component, and −q + q + 0 = 0 and 0 + 0 + 0 = 0 for the other two. The relation e′33 + 2e′31 = 0 is the vanishing trace of section 1 seen along another axis.

Hydrostatic pressure is a statement about stress, and one more step is needed. For an isotropic strain η in a cubic crystal, each normal stress is (C11 + 2C12)η and each shear stress is zero, where C11 and C12 are the elastic constants. A pressure p is therefore balanced by η = −p/(C11 + 2C12) in every direction. The strain is isotropic and the polarisation stays zero.

The result is not restricted to small strain. As the crystal is slowly and isotropically strained, it keeps its twofold axes at every stage, provided that it does not change its structure. Any current that flows in the process must be a vector unchanged by these rotations. The rotation about x forces its y and z components to vanish, and the rotation about y forces its x component to vanish. No current flows, and no polarisation builds up.

PART TWO. A MECHANISM, A STRAINED LAYER AND THE LIMITS OF THE MODEL

8. Symbols and results carried over

The cubic crystal has one piezoelectric constant, e14, and P_x = 2 e14 ε_yz with its two cyclic companions. The unit vector n = (1, 1, 1)/√3 points from a cation to its nearest anion. In axes with z′ along n, e′33 = 2e14/√3 and e′31 = e′32 = e′15 = e′24 = −e14/√3. There are also in-plane entries of size √(2/3) e14, which cancel when the in-plane strain is equal in all directions. Isotropic strain gives no polarisation. The elastic constants are C11, C12 and C44.

Symmetry alone has fixed every entry of the rotated tensor as a pure number times e14, and has shown that isotropic strain gives no polarisation. What remains is a bond model of the mechanism, the polarisation of a strained (111) layer with numbers for AlN, and the limits of the estimate, including the comparison with wurtzite.
